# How Long a Lattice Walker Survives Among One-per-Million Traps

## A walker that never looks back

Let each site of a lattice be a trap with probability $c=10^{-6}$, independently of the others, and let a walker move along a straight line without turning. Every hop brings it to a site it has not seen before, so every hop carries the same fresh risk $c$. The chance of surviving $n$ hops is $(1-c)^n$, and the mean number of hops up to and including the fatal one is

$$\sum_{n=0}^{\infty}(1-c)^n=\frac1c=10^6 .$$

The sum gives the mean because a walker captured at hop $T$ contributes 1 to each of the $T$ terms $n=0,\dots,T-1$.

A random walker differs in one respect: it comes back to old sites. An old site is known to be safe, since the walker has already stood there and survived. Hops onto old sites therefore carry no risk, and the life is longer than $1/c$.

## The estimate on the back of an envelope

On a simple-cubic lattice the walker chooses each of its six neighbours with probability $1/6$. One hop in six undoes the previous hop, so at most $5/6$ of the later hops reach new sites. This already raises the life to about $1.2$ million hops. Longer loops waste further hops. With all loops included, the probability of ever returning to a given starting site is $F=0.341$, as found below. The fraction of hops that find new sites is then $1-F=0.659$, and

$$N\approx\frac{1}{c(1-F)}=\frac{10^6}{0.659}\approx1.5\times10^6\ \text{hops}.$$

Three things need control: the value of $F$, the replacement of a random number of new sites by its mean, and the role of unusually large trap-free regions.

## Survival depends on distinct sites

The lattice is infinite, hops are independent, traps are fixed in place, and the first visit to a trap ends the walk. The starting site is not a trap. Let $S_n$ be the number of distinct sites seen in $n$ hops, start included, so that $S_0=1$. For a given path, survival requires the $S_n-1$ sites other than the start to be free of traps. Averaging over trap positions gives $(1-c)^{S_n-1}$; averaging over paths and summing as before gives

$$N=\sum_{n=0}^{\infty}\left\langle(1-c)^{S_n-1}\right\rangle .$$

This holds for any $c$ between 0 and 1. As $c\to1$ only the term $n=0$ remains, and $N\to1$: the first hop is fatal. The estimate $u/c$ derived below fails there, because it needs a walk long enough to reach its steady rate of discovery.

## The rate of discovery

Let $r_n$ be the probability that the site reached at hop $n$ is new. Seen backwards from that site, the path is again a random walk, and "new" means that this reversed walk does not return to its start within $n$ hops. So $r_n$ is also the probability of no return in $n$ hops.

Let $p_k$ be the probability of being at the origin after $k$ hops, with $p_0=1$. In any walk of $n$ hops there is a last visit to the origin, at some hop $k$, followed by $n-k$ hops without return. These cases exclude one another and cover everything:

$$\sum_{k=0}^{n}p_k\,r_{n-k}=1. \tag{1}$$

For example, $p_1=0$ and $p_2=1/6$ give $r_2=1-p_2r_0=5/6$, the fraction used above.

The sequence $r_n$ cannot increase, so it has a limit $r$. Define $u=\sum_k p_k$, the mean number of visits to the start, the initial one included. If $u$ is finite, (1) becomes $ur=1$ for $n\to\infty$, and

$$r_n\to\frac1u,\qquad \langle S_n\rangle=\sum_{k=0}^{n}r_k\approx\frac nu .$$

Since each return is followed by a fresh chance $F$ of another, $u=1+F+F^2+\dots=1/(1-F)$, in agreement with the envelope argument.

To find $u$, note that one hop multiplies a plane wave by

$$\lambda(\mathbf k)=\tfrac13(\cos k_x+\cos k_y+\cos k_z).$$

Hence $p_n$ is the average of $\lambda^n$ over $-\pi<k_i<\pi$. Summing the geometric series and writing $1/(1-\lambda)=\int_0^\infty e^{-t(1-\lambda)}dt$ gives

$$u=\int\!\frac{d^3k}{(2\pi)^3}\frac1{1-\lambda}
=\int_0^\infty e^{-t}\left[I_0\!\left(\tfrac t3\right)\right]^3dt=1.5164 .$$

The exponential factorizes into three equal averages, each of which is the modified Bessel function $I_0(t/3)=(2\pi)^{-1}\int_{-\pi}^{\pi}e^{(t/3)\cos k}dk$. The integral is finite: near $\mathbf k=0$, $1-\lambda\approx k^2/6$, and the volume element $k^2dk$ cancels the singularity.

For $c\ll1$, replace $S_n$ by $n/u$ and $(1-c)^{S_n}$ by $e^{-cS_n}$:

$$N\approx\sum_{n=0}^{\infty}e^{-cn/u}=\frac1{1-e^{-c/u}}\approx\frac uc=1.516\times10^6. \tag{2}$$

## The first correction: early hops discover more

A young walk has fewer old sites to fall back on, so $r_n$ approaches $1/u$ from above. To find how fast, let $P(z)=\sum_np_nz^n$ with $z=1-\varepsilon$. Then

$$u-P(1-\varepsilon)=\int\!\frac{d^3k}{(2\pi)^3}\,
\frac{\varepsilon\lambda}{(1-\lambda)(1-\lambda+\varepsilon\lambda)} .$$

For small $\varepsilon$ the region near $\mathbf k=0$ dominates. Setting $\lambda\approx1$ in the numerator and in $\varepsilon\lambda$, and $1-\lambda\approx k^2/6$, we obtain

$$u-P\approx\frac{36\varepsilon}{2\pi^2}\int_0^\infty\!\frac{dk}{k^2+6\varepsilon}
=\frac{18\varepsilon}{\pi^2}\,\frac{\pi}{2\sqrt{6\varepsilon}}
=b\sqrt\varepsilon,\qquad b=\frac{3\sqrt6}{2\pi}=1.170 .$$

Multiplying (1) by $z^n$ and summing turns it into $P(z)\sum_nr_nz^n=1/(1-z)$. Therefore

$$\sum_nr_nz^n=\frac1{\varepsilon P}\approx\frac1{u\varepsilon}+\frac{b}{u^2\sqrt\varepsilon}.$$

The first term belongs to a constant $r_n=1/u$. For the second, $\sum_n n^{-1/2}z^n\approx\int_0^\infty n^{-1/2}e^{-\varepsilon n}dn=\sqrt{\pi/\varepsilon}$. Matching terms gives $r_n\approx1/u+b/(u^2\sqrt{\pi n})$, and summation over $n$ gives

$$\langle S_n\rangle\approx\frac nu+a\sqrt n,\qquad a=\frac{2b}{u^2\sqrt\pi}=0.574. \tag{3}$$

At $n=4000$ this is $2637.85+36.30=2674.15$ sites. Recursion (1), with computed return probabilities, gives $2674.7$; the difference is of the order of the constant omitted from (3).

Insert (3) in the survival sum and expand in the small extra term:

$$N\approx\frac uc-ca\int_0^\infty\!\sqrt n\,e^{-cn/u}dn
=\frac uc-ca\,\frac{\sqrt\pi}2\left(\frac uc\right)^{3/2}
=\frac uc(1-\delta).$$

Dividing the second term by $u/c$ and using the definition of $a$,

$$\delta=\frac{\sqrt\pi}{2}\,a\sqrt{cu}=\frac{b\sqrt c}{u^{3/2}} .$$

For $c=10^{-6}$, $\delta=0.063\,\%$ of $u/c$.

## The second correction: walks differ

Some walks are more compact than others. Because $(1-c)^{s-1}$ is a convex function of $s$, its average is at least its value at the average $s$. Using $\langle S_n\rangle$ therefore gives a lower bound on $N$.

How much can the spread add? Write $S_n=\sum_i\chi_i$, where $\chi_i=1$ if site $i$ of the path is new and 0 otherwise. For $i<j$, a site that is new at $j$ must in particular differ from those visited between $i$ and $j-1$. That weaker condition depends only on hops after $i$, which are independent of the earlier ones, so $\langle\chi_i\chi_j\rangle\le r_ir_{j-i}$. Since $\chi_i^2=\chi_i$,

$$\langle S_n^2\rangle\le\langle S_n\rangle+2\sum_{i=0}^nr_i\big(\langle S_{n-i}\rangle-1\big)
=2\sum_{i=0}^nr_i\langle S_{n-i}\rangle-\langle S_n\rangle .$$

For large $n$, use $r_i\approx1/u+a/(2\sqrt i)$ and (3), and replace the sum by an integral. The three leading contributions to $2\sum r_i\langle S_{n-i}\rangle$ are

$$\frac{n^2}{u^2}+\frac{4a}{3u}n^{3/2}+\frac{4a}{3u}n^{3/2}.$$

The second comes from $\int_0^n\sqrt{n-i}\,di=\frac23n^{3/2}$, the third from $\int_0^n(n-i)i^{-1/2}di=\frac43n^{3/2}$. Subtracting $\langle S_n\rangle^2\approx n^2/u^2+2an^{3/2}/u$ leaves

$$\operatorname{Var}S_n\lesssim\frac{2a}{3u}\,n^{3/2}.$$

To second order in the fluctuations, $\langle e^{-cS_n}\rangle\approx e^{-c\langle S_n\rangle}(1+\tfrac12c^2\operatorname{Var}S_n)$. The gain in $N$ is then at most

$$\frac{c^2}{2}\,\frac{2a}{3u}\int_0^\infty\!n^{3/2}e^{-cn/u}dn
=\frac{c^2a}{3u}\,\frac{3\sqrt\pi}{4}\left(\frac uc\right)^{5/2}
=\frac uc\,\frac\delta2 .$$

At this order the life lies between $(u/c)(1-\delta)$ and $(u/c)(1-\delta/2)$, or between $1.5154$ and $1.5159$ million hops. The upper end is generous: at $n=4000$ the variance in sampled walks is about $4.0\times10^3$, against a bound of $6.3\times10^4$.

## Rare safe havens

The expansion in fluctuations cannot describe a walker that happens to start in a large region without traps. A sphere of radius $R$, in lattice spacings, is empty with probability about $e^{-4\pi cR^3/3}$. Inside it the walker diffuses with $D=1/6$ per hop, and the slowest mode vanishing at the edge, $\sin(\pi r/R)/r$, decays at the rate $\pi^2/(6R^2)$. The cost of surviving this way is

$$E(R)=\frac{4\pi}3cR^3+\frac{\pi^2n}{6R^2}.$$

Setting $dE/dR=0$ gives $R^5=\pi n/(12c)$. The second term then equals $2\pi cR^3$, so the minimum is $\frac{10\pi}3cR^3$. It grows as $n^{3/5}$, more slowly than the ordinary cost $cn/u$, and so wins in the end. Equating the two gives

$$n_\times=\left[u\,\frac{10\pi}{3}\left(\frac{\pi}{12c}\right)^{3/5}\right]^{5/2}\approx1.3\times10^{11}.$$

By then the cost, which is minus the logarithm of the survival probability, is about $9\times10^4$. These are order-of-magnitude figures. The sphere is then only about four diffusion lengths $\sqrt{u/(6c)}$ in radius, so its edge is not a sharp absorbing wall. Letting the outside absorb at the rate $c/u$ per hop lowers them to about $5\times10^{10}$ hops and $3\times10^4$. At this level of estimate, the havens change the late tail but have a negligible effect on the mean.

## Comparison with walkers among fixed traps

Simulated walkers in fixed random trap fields, where every revisit meets the same site, give the following lives in hops:

| $c$ | simulated | using $\langle S_n\rangle$ | $u/c$ |
|---|---|---|---|
| $10^{-2}$ | $143.5\pm0.4$ | 142.8 | 151.6 |
| $10^{-3}$ | $1495\pm9$ | 1487 | 1516 |

The uncertainties are one standard error. Relative to the simulation, $u/c$ is about 6 % too high at $c=10^{-2}$ and $1.4\pm0.6$ % too high at $c=10^{-3}$. The second figure is limited by sampling: $\delta$ is about 2 % there, and the lower bound of 1487 hops from $\langle S_n\rangle$ limits the excess to 2.0 %. The fall agrees with $\delta\propto\sqrt c$ within the sampling error. The case $c=10^{-6}$ was not simulated; it rests on the derivation.

## An atom in an aluminium nitride plate

Consider a neutral foreign atom in a thick AlN plate at 1300 K, with neutral traps. The rough model values are a hop length $\ell=0.31$ nm, a migration barrier of 2.5 eV and an attempt frequency of $10^{13}\ \mathrm{s^{-1}}$ in each of six directions. With $k_BT=0.112$ eV, the mean time per hop is

$$\tau=\frac{e^{2.5/0.112}}{6\times10^{13}\ \mathrm{s^{-1}}}=8.2\times10^{-5}\ \mathrm s,$$

and the life is $1.516\times10^6\,\tau\approx124$ s. Each hop adds $\ell^2$ on average to the squared displacement, because its direction is independent of the past. The rms displacement at capture is thus $\ell\sqrt N\approx380$ nm. The trap density is $c/\ell^3=3.4\times10^{16}\ \mathrm{cm^{-3}}$.

**Lattice.** The metal sites of AlN are close packed, not simple cubic. An ideal hexagonal close-packed network with twelve equal hops has $u=1.345$, which shortens the life in hops by 11 %. If instead the axial barrier of the cubic model is raised by 0.2 eV, axial hops become six times rarer, $u$ rises to 1.77, and the life in hops grows by 17 %. All these figures assume direct, independent hops. An atom that moves by changing places with vacancies is outside the model: it tends to hop back, and its hop rate also depends on the vacancy concentration.

**Reach of the trap.** Suppose an atom is already lost on reaching any of a trap's six neighbours. From a neighbour it would have reached the centre with probability $F$, since a first return to the origin also starts from a neighbour. Point traps thus catch a fraction $F$ of the walkers that touch such a cluster. The cluster rate is $(c/u)/F=c/(u-1)$, and

$$N=\frac{u-1}{c}=5.2\times10^5\ \text{hops},$$

2.9 times shorter than for point traps.

**Charge.** In continuum diffusion, a trap of radius $R$ captures at the rate $4\pi DR$ times the trap density. Per hop, $D=\ell^2/6$; equating $4\pi(\ell^2/6)R\,c/\ell^3$ to $c/u$ gives $R=3\ell/(2\pi u)=0.098$ nm. For opposite unit charges the energy is $-k_BT\,r_c/r$, and the steady inward flow for walker density $\rho$ is

$$J=4\pi Dr^2e^{r_c/r}\frac{d}{dr}\left(\rho e^{-r_c/r}\right).$$

Integrating from $\rho(R)=0$ to a constant density far away replaces $R$ by $r_c/(1-e^{-r_c/R})$. With relative permittivity 9 and no screening this is 1.43 nm, and the life falls by a factor of about 15. This continuum figure is a rough one, because the neutral radius $R$ is shorter than a single hop. Neutrality is therefore an essential assumption.

**Escape.** A trap binding the atom by 2.5 eV holds it for $e^{2.5/0.112}\approx5\times10^9$ mean hop times, some 3000 free lives. An escaped atom starts beside the trap and is often recaptured, so its mean free time between captures is about $1/c$ hops, not $u/c$. The long-run ratio of trapped to free time is then $c\,e^{E/k_BT}$ for a binding $E$, about 4900 here. It equals one at a binding of $k_BT\ln(1/c)=1.55$ eV. Capture is nearly final only when the binding is well above this value. Near it or below, first capture still takes as long, but the atom spends a substantial part of its later time free.

**Surfaces.** Let $g(x)$ be the probability of capture before reaching either of two absorbing surfaces a distance $W$ apart. Diffusion and a capture rate $1/N$ per hop give

$$L^2g''-g+1=0,\qquad L=\ell\sqrt{N/6}=156\ \mathrm{nm}.$$

With $x$ measured from the middle, $g=1-\cosh(x/L)/\cosh(W/2L)$. For uniformly distributed starting depths the fraction lost is the average of $1-g$:

$$\frac{\tanh X}{X},\qquad X=\frac{W}{2L}.$$

A plate 0.5 mm thick loses 0.06 %. A film of 50 nm, with all else held fixed, loses 99 %.

These numbers need placing beside real material. Half a millimetre is a realistic plate thickness, but the loss of 0.06 % assumes a single crystal. A ceramic consists of grains, often a few micrometres wide, whose boundaries may also absorb the atom. For two absorbing boundaries 3 µm apart, the formula above already gives a loss of 10 %; a grain 3 µm across that absorbs on all sides loses nearly 30 %. In a film only tens of nanometres thick, most atoms reach a surface before a trap, and the bulk life is the wrong quantity. One active trap per million sites is low for technical AlN, which usually contains more oxygen than that, though whether oxygen traps a given atom depends on the atom. The life in seconds is also much less certain than the life in hops: at 1300 K, an error of 0.2 eV in the migration barrier changes it by a factor of six. The count of 1.5 million hops belongs to neutral, randomly placed point traps in a thick cubic model crystal. The numerical output below gives the computed values.

## Computed results

```
mean visits to start u: 1.516386
new-site fraction 1/u: 0.659463
return probability 1-1/u: 0.340537
coefficient b: 1.16955; coefficient a: 0.57392
mean S_6, all 46656 walks: 6.020319 sites
mean S_4000, exact recursion: 2674.73 sites
mean S_4000, sampled: 2674.72 +/- 1.64 sites
variance S_4000, sampled: 4011 sites^2
variance S_4000, upper bound: 63288 sites^2
trap fraction in simulation: 0.01
  simulated life: 143.5 +/- 0.4 hops
  mean-S_n life: 142.8 hops; u/c: 151.6 hops
trap fraction in simulation: 0.001
  simulated life: 1495.0 +/- 8.8 hops
  mean-S_n life: 1487.1 hops; u/c: 1516.4 hops
trap fraction c: 1.0e-06
naive life 1/c: 1.0000e+06 hops
estimated life u/c: 1.5164e+06 hops
distinct-site correction delta: 0.0626 %
life with mean S_n: 1.51544e+06 hops
life with fluctuation bound: 1.51591e+06 hops
cavity-tail crossover: 1.35e+11 hops
minus log survival there: 8.88e+04
hop length: 0.31 nm; temperature: 1300 K
migration barrier: 2.50 eV; kT: 0.1120 eV
attempt frequency per direction: 1.0e+13 1/s
mean time per hop: 8.198e-05 s
mean life: 124.3 s
rms displacement at capture: 381.7 nm
trap density: 3.36e+16 cm^-3
hcp network u: 1.3447; life: 1.345e+06 hops
hcp change of life in hops: -11.3 %
extra axial barrier: 0.20 eV
axial/in-plane hop-rate ratio: 0.1677
anisotropic u: 1.7674; life: 1.767e+06 hops
life if neighbours capture: 5.164e+05 hops
neighbour-capture shortening: 2.94 times
neutral capture radius: 0.0976 nm
relative permittivity: 9.0
Coulomb capture radius: 1.428 nm
life shortening if charged: 14.6 times
trap binding: 2.50 eV
trap dwell: 4.92e+09 mean hop times
dwell / free life: 3244
binding for dwell = free life: 1.59 eV
diffusion length before capture: 155.8 nm
plate thickness: 0.50 mm
plate surface loss: 0.062 %
film thickness: 50 nm
film surface loss: 99.15 %
```
